EXCHANGE-CORRELATION GRADIENT FOR LDA AND GGA IN ATOM-CENTRED BASES

1. Premises and notation

Atomic units are used: lengths in bohr (a₀), energies in hartree (Eh). The letter A labels a nucleus and also its position (A_x, A_y, A_z). The gradient is dE/dA_x, and the force is its negative. The operators ∂_x and ∇ act on the electron coordinate r.

(P1) Basis. Each basis function is real and is attached to one nucleus. For a function on A, written μ∈A, χ_μ(r) = φ_μ(r − A), with a shape φ_μ that does not depend on the geometry. Each φ_μ is twice continuously differentiable and vanishes outside a finite sphere. The overlap matrix S is non-singular.

(P2) State. The system is a closed shell. The columns of the real matrix C hold the coefficients of the doubly occupied orbitals, with CᵀSC = 1. The density matrix, the density and its squared gradient are

P = 2CCᵀ,   ρ = Σ_μν P_μν χ_μ χ_ν,   σ = ∇ρ·∇ρ.   (1)

P is symmetric and counts both spins.

(P3) Functional. The exchange-correlation energy is

E_xc = ∫ f(ρ, σ).   (2)

The partial derivatives f_ρ = ∂f/∂ρ and f_σ = ∂f/∂σ are continuous at all arguments that occur. This is the generalised gradient approximation (GGA). In the local density approximation (LDA), f does not depend on σ.

(P4) Fixed grid. The sign ∫ stands for one of two operations. The first is the integral over space, for which f(0, 0) = 0 is required. The second is a finite sum over points r_g with weights w_g, both independent of the nuclear positions. The same operation is used in the energy, the Kohn-Sham matrix and the gradient.

(P5) Self-consistency. The total energy is

E = Tr(PH) + ½ Σ_μνλη P_μν P_λη (μν|λη) + E_xc + V_nn.   (3)

H is the matrix of the kinetic energy and the external potential, (μν|λη) is the Coulomb integral between the products χ_μχ_ν and χ_λχ_η, and V_nn is the nuclear repulsion. E is stationary with respect to C under the constraint of (P2). The integrals and the stationary C are differentiable functions of the nuclear positions.

A superscript x denotes the explicit derivative: ∂/∂A_x at fixed P and fixed r. Thus H^x contains the motion of the basis functions and the motion of the potential centred on A. The quantity to be found is

G_x(A) = (E_xc)^x.

2. First variation of E_xc

Let the density depend on a parameter, and let δ denote the derivative with respect to it. The derivative passes through ∫. For the grid this is termwise differentiation of a finite sum with constant points and weights. For the integral it is the Leibniz rule: by (P1) and (P3) the differentiated integrand is continuous and vanishes outside a bounded region.

Since δ and ∇ commute, δσ = 2∇ρ·∇δρ. The chain rule gives

δE_xc = ∫ [f_ρ δρ + 2 f_σ ∇ρ·∇δρ].   (4)

First apply (4) to a change of P at fixed geometry. Then δρ = Σ_μν δP_μν χ_μχ_ν, so δE_xc = Tr(V δP) with the symmetric matrix

V_μν = ∫ [f_ρ χ_μχ_ν + 2 f_σ ∇ρ·∇(χ_μχ_ν)].   (5)

The Coulomb term of (3) is quadratic in P. Its variation is Tr(J δP), with J_μν = Σ_λη (μν|λη) P_λη. Hence, at fixed geometry,

δE = Tr(F δP),   F = H + J + V.   (6)

F is the Kohn-Sham matrix.

3. Removing the derivative of the coefficients

Impose the constraint with a symmetric matrix of multipliers ε:

L = E − 2 Tr[ε(CᵀSC − 1)].

From (1), δP = 2(δC Cᵀ + C δCᵀ). With (6) and the symmetry of F and S,

δL = 4 Tr[δCᵀ(FC − SCε)].

This vanishes for arbitrary δC, so

FC = SCε,   ε = CᵀFC.   (7)

Now move nucleus A, and write Ċ = dC/dA_x and Ṗ = dP/dA_x. The energy changes through the integrals and through P:

dE/dA_x = E^x + Tr(FṖ).   (8)

The transpose of (7) is CᵀF = εCᵀS. Therefore

Tr(FṖ) = 4 Tr(CᵀFĊ) = 4 Tr(εCᵀSĊ).

The constraint holds at every geometry. Its derivative is

ĊᵀSC + CᵀSĊ + CᵀS^xC = 0.

Multiply by ε and take the trace. The first two terms are transposes of each other and ε is symmetric, so they contribute equally:

2 Tr(εCᵀSĊ) = −Tr(εCᵀS^xC).

It follows that

Tr(FṖ) = −Tr(WS^x),   W = 2CεCᵀ = ½ PFP.   (9)

W is the energy-weighted density matrix; its second form follows from ε = CᵀFC. Insert (9) and (3) in (8):

dE/dA_x = Tr(PH^x) + ½ Σ_μνλη P_μν P_λη (μν|λη)^x + G_x(A) − Tr(WS^x) + (V_nn)^x.   (10)

Ċ has dropped out. The exchange-correlation energy enters (10) in two places: through the explicit derivative G_x(A), and through the part ½ PVP of W.

4. The explicit derivative

Step 1: basis functions. By (P1), a function on A depends on r and A through r − A, and a function on another nucleus does not depend on A. Hence

(χ_μ)^x = −∂_xχ_μ for μ∈A,   (χ_μ)^x = 0 otherwise.   (11)

Step 2: density. At fixed P the product rule gives

ρ^x = Σ_μν P_μν [(χ_μ)^x χ_ν + χ_μ (χ_ν)^x].

Exchange the labels μ and ν in the second term. Because P is symmetric, it equals the first. With (11),

ρ^x = −2D_x,   D_x = Σ_μ∈A Σ_ν P_μν (∂_xχ_μ) χ_ν.   (12)

The index ν runs over the whole basis, including the functions on A.

Step 3: density gradient. The second derivatives of the basis functions are continuous, so the order of differentiation can be exchanged. Then (∇ρ)^x = ∇(ρ^x), and

σ^x = −4 ∇ρ·∇D_x.   (13)

Step 4: energy. Put δρ = −2D_x in (4):

G_x(A) = −2 ∫ [f_ρ D_x + 2 f_σ ∇ρ·∇D_x].

Written out in the basis, this is the result:

G_x(A) = −2 Σ_μ∈A Σ_ν P_μν ∫ [f_ρ (∂_xχ_μ) χ_ν + 2 f_σ ∇ρ·∇((∂_xχ_μ) χ_ν)].   (14)

The minus sign comes from the argument r − A, the outer factor 2 from the symmetry of P, and the inner factor 2 from the square in σ. The y and z components follow by replacing the label x.

Equation (14) rests on (P1) to (P4) and does not use stationarity. Its insertion in the total gradient (10) needs (P5) as well.

The product rule expands the last factor of (14):

∇ρ·∇((∂_xχ_μ) χ_ν) = Σ_j (∂_jρ) [(∂_j∂_xχ_μ) χ_ν + (∂_xχ_μ)(∂_jχ_ν)],   (15)

with j = x, y, z. The GGA gradient thus contains second derivatives of the basis functions on A. Of the functional it contains f_ρ and f_σ, the same two functions that appear in V.

For the LDA, f_σ = 0, and the second derivatives drop out:

G_x(A) = −2 Σ_μ∈A Σ_ν P_μν ∫ f_ρ (∂_xχ_μ) χ_ν.   (16)

5. Relation to the Hartree-Fock gradient

The closed-shell Hartree-Fock energy is (3) with E_xc replaced by

E_K = −¼ Σ_μνλη P_μν P_λη (μλ|νη).

Section 3 used the form δE = Tr(F δP) with a symmetric F, and E_K also has a variation of this form. So (10) holds for Hartree-Fock theory, with G_x(A) replaced by

(E_K)^x = −¼ Σ_μνλη P_μν P_λη (μλ|νη)^x.   (17)

Conversely, the Kohn-Sham gradient is obtained from the Hartree-Fock expression by putting (14) in place of (17) and building P and W from the Kohn-Sham solution.

E_K is quadratic in P. With V_K = ∂E_K/∂P it equals ½ Tr(PV_K), and (17) equals ½ Tr(P(V_K)^x). This factor ½ does not carry over to (2). For f proportional to ρ^(4/3), equation (5) gives Tr(PV) = ∫ ρ f_ρ = (4/3)E_xc, and therefore G_x(A) = ¾ Tr(PV^x).

6. Consequences and extensions

(a) Potential form. Let ∫ be the integral over space, and let f be twice continuously differentiable. Apply the divergence theorem to the f_σ term of (14). The surface term is zero because D_x vanishes outside a bounded region. Then

G_x(A) = −2 ∫ v_xc D_x,   v_xc = f_ρ − 2∇·(f_σ ∇ρ).   (18)

(b) Translation. Sum (12) over all nuclei. Every μ then occurs once, so Σ_A ρ^x = −∂_xρ. Equation (4) gives

Σ_A G_x(A) = −∫ ∂_x f,   ∂_x f = f_ρ ∂_xρ + 2 f_σ ∇ρ·∇(∂_xρ).   (19)

For the integral over space the right side is zero, since f is continuously differentiable in r and vanishes outside a bounded region. For a fixed grid it is −Σ_g w_g ∂_x f(r_g). This is the rate at which the grid energy changes when the molecule is translated past the points.

(c) Moving grid. Replace (P4) by the following premise: each point moves rigidly with one nucleus (g∈A), and the weights are differentiable functions of the differences of nuclear positions. Section 3 is unchanged, because V is still the derivative of E_xc with respect to P. The product and chain rules applied to Σ_g w_g f(r_g) give

(E_xc)^x = G_x(A) + Σ_g (∂w_g/∂A_x) f(r_g) + Σ_g∈A w_g ∂_x f(r_g),   (20)

where G_x(A) is (14) evaluated on the current grid. Sum (20) over A. The weight terms add to zero, since a common translation leaves the weights unchanged. The last terms cancel (19). The sum of the gradients (20) is therefore zero for any number of points.

(d) Spin polarisation. Let the spins s = ↑, ↓ have symmetric density matrices P^s and densities ρ_s. Let f depend on ρ_↑, ρ_↓, σ_↑↑, σ_↑↓ and σ_↓↓, where σ_st = ∇ρ_s·∇ρ_t. Equation (12) holds for each spin, with D_x^s built from P^s. The mixed variable varies as δσ_↑↓ = ∇ρ_↓·∇δρ_↑ + ∇ρ_↑·∇δρ_↓. With s′ the spin opposite to s, the chain rule gives

G_x(A) = −2 Σ_s ∫ [(∂f/∂ρ_s) D_x^s + (2(∂f/∂σ_ss) ∇ρ_s + (∂f/∂σ_↑↓) ∇ρ_s′)·∇D_x^s].   (21)

7. Numerical atomic orbitals with splined radial parts

In this section coordinates are measured from the nucleus; r is the distance and e the radial unit vector. Write

χ = u(r) Y,

where Y is a real solid harmonic, a homogeneous polynomial of degree l in x, y, z. The radial part of the orbital is r^l u(r). Primes denote d/dr, and i, j are Cartesian labels. From ∂_i r = e_i and ∂_j e_i = (δ_ij − e_i e_j)/r,

∂_iχ = u′ e_i Y + u ∂_iY,   (22)

∂_i∂_jχ = [u″ e_i e_j + (u′/r)(δ_ij − e_i e_j)] Y + u′(e_i ∂_jY + e_j ∂_iY) + u ∂_i∂_jY.   (23)

Three conditions together secure the smoothness and finite range required in (P1):

- u is twice continuously differentiable between 0 and the cutoff radius r_c.
- u′(0) = 0. Then u′/r tends to u″(0), and the square bracket in (23) tends to u″(0)δ_ij from every direction.
- u = u′ = u″ = 0 at r_c, so that χ, (22) and (23) join continuously to zero.

Let u be tabulated as u_k at the knots r_k = kΔ, k = 0, …, K, with r_c = KΔ and u_K = 0. Let m_k be the second derivative at knot k. Between r_k and r_(k+1), with τ = (r − r_k)/Δ, the cubic spline and its derivatives are

u = (1 − τ)u_k + τu_(k+1) − (Δ²/6) τ(1 − τ)[(2 − τ)m_k + (1 + τ)m_(k+1)],
u′ = (u_(k+1) − u_k)/Δ − (Δ/6)[(2 − 6τ + 3τ²)m_k + (1 − 3τ²)m_(k+1)],
u″ = (1 − τ)m_k + τm_(k+1).   (24)

Both u and u″ are continuous by construction. Continuity of u′ at the inner knots and zero slope at the two ends give

m_(k−1) + 4m_k + m_(k+1) = 6(u_(k−1) − 2u_k + u_(k+1))/Δ²,
2m_0 + m_1 = 6(u_1 − u_0)/Δ²,
m_(K−1) + 2m_K = 6(u_(K−1) − u_K)/Δ².   (25)

This system is strictly diagonally dominant and so fixes the m_k. The remaining condition, m_K = 0, is a restriction on the tabulated values. Equation (11) refers to the function used in the energy, so u′ and u″ in (22) and (23) are those of the same spline (24).

8. Numerical illustration: a model of Si₂

All parameters of this section are assumed, and the results are those of the model.

Geometry and basis. Two atoms with four valence electrons each lie on the z axis, A at +d/2 and B at −d/2, with an assumed d = 4 a₀. Each carries three functions: N_s u, N_p x u and N_p y u. The constants N_s and N_p normalise them over space.

The assumed table is (u_0, u_1, u_2) = (1, 1/4, 0), with an assumed spacing Δ = 3 a₀, so that r_c = 6.0 a₀. Equations (25) give (m_0, m_1, m_2) = (−3, 3/2, 0)/Δ², which satisfies m_K = 0. With t = r/Δ,

u = 1 − 3t²/2 + 3t³/4 for 0 ≤ t ≤ 1,
u = (2 − t)³/4 for 1 ≤ t ≤ 2,   (26)

and u = 0 beyond.

Functional. The model has exchange and no correlation:

f = −c_x n^(4/3) Φ(q),   n = ρ + ρ₀,   q = σ/(c_q n^(8/3)),
c_x = (3/4)(3/π)^(1/3),   c_q = 4(3π²)^(2/3).   (27)

The assumed constant ρ₀ = 10⁻¹² a₀⁻³ secures (P3) where ρ vanishes. The LDA has Φ = 1. The GGA has Φ = 1 + γq/(1 + γq/κ), with assumed γ = 0.22 and κ = 0.8. Using ∂q/∂ρ = −8q/(3n) and Φ_q = dΦ/dq = γ/(1 + γq/κ)²,

f_ρ = −(4/3) c_x n^(1/3)(Φ − 2qΦ_q),   f_σ = −c_x Φ_q/(c_q n^(4/3)).   (28)

Grid. Let b be the distance from the axis, and let Z = 8.0 a₀. The points lie on rings at

z_j = Z[(2j + 1)/24 − 1],   j = 0, …, 23,
b_k = r_c v_k²,   v_k = (k + ½)/8,   k = 0, …, 7.

The midpoint rule in z and v gives a ring the weight 2πb_k (2r_c v_k/8)(2Z/24). This weight is shared equally among four points at azimuths 0, π/2, π and 3π/2. The grid stays fixed when the nuclei move.

Let u_A and u_B be the spline (26) centred on A and on B. The one-centre overlaps are 1. The two-centre overlaps are evaluated on the grid:

S_s = N_s² ∫ u_A u_B = 0.2597,
S_p = ½ N_p² ∫ b² u_A u_B = 0.2400.

State. Occupy the sum and the difference of the two s functions, the sum of the two p_x functions and the sum of the two p_y functions. Let H be invariant under the three reflections x → −x, y → −y and z → −z. The grid and the density share this invariance. The six sums and differences of basis functions have six different sets of parities, so neither F nor S couples them. The chosen orbitals therefore satisfy (7), for both functionals.

P has one 2 × 2 block for the s pair and one for each p pair:

s block: P_AA = P_BB = 2/(1 − S_s²),   P_AB = −2S_s/(1 − S_s²);
p blocks: P_AA = P_BB = P_AB = 1/(1 + S_p).   (29)

Equations (1) and (12) become

ρ = α(u_A² + u_B²) + 2β u_A u_B,   D_z = (∂_z u_A)(α u_A + β u_B),
α = 2N_s²/(1 − S_s²) + N_p² b²/(1 + S_p),
β = −2N_s² S_s/(1 − S_s²) + N_p² b²/(1 + S_p).   (30)

The grid sum of ρ is 7.9977 for the 8 electrons of the model. Both ρ and D_z are axially symmetric, so ∇ρ·∇D_z = ∂_bρ ∂_bD_z + ∂_zρ ∂_zD_z. The derivatives of u_A and u_B follow from (22) and (23) with Y = 1.

Two slopes. Stretch the bond symmetrically. The reflection z → −z gives G_z(B) = −G_z(A). At fixed P the slope of E_xc with respect to d is therefore ½[G_z(A) − G_z(B)] = G_z(A).

Along the self-consistent solutions P changes as well. Differentiating (29) shows that each block obeys dP/dd = −½ P S^z P. The off-diagonal elements of S^z are

(S_s)^z = −N_s² ∫ (∂_z u_A) u_B = −0.1813 a₀⁻¹,
(S_p)^z = −½ N_p² ∫ b² (∂_z u_A) u_B = −0.1778 a₀⁻¹,

and its diagonal elements are zero. Adding Tr(V dP/dd) to the explicit derivative gives, in this model,

dE_xc/dd = G_z(A) − Tr(W_xc S^z),   W_xc = ½ PVP.   (31)

Each slope is compared with the central difference [E_xc(d + δ) − E_xc(d − δ)]/(2δ), with δ = 0.0001 a₀. In the first comparison P keeps its value at d. In the second it is rebuilt from (29) at each bond length.

Results. E_xc is -1.77859 Eh for the LDA and -1.90040 Eh for the GGA. The derivatives, in Eh/a₀, are:

Quantity | LDA | GGA
f_ρ term of (14) | 0.169194 | 0.166263
f_σ term of (14) | 0 | 0.000740
G_z(A), their sum | 0.169194 | 0.167003
Central difference, P fixed | 0.169194 | 0.167003
Overlap term −Tr(W_xc S^z) | -0.096976 | -0.099237
Slope (31) | 0.072218 | 0.067766
Central difference, P rebuilt | 0.072218 | 0.067766

For both functionals, (14) reproduces the central difference at fixed P, and (31) reproduces the central difference along the self-consistent solutions. G_z(A) is positive, so its contribution to the force on A points towards B. The overlap term is negative; in the total gradient (10) it is contained in −Tr(WS^z).